**Downward Boys recursion: relative errors and the zero start**

The program studies F_n(x) = ∫₀¹ t²ⁿ e^(−xt²) dt, with n the order and x ≥ 0 dimensionless, using 40-digit quadrature of this definition as reference. It asserts that the downward recursion forms a weighted mean of relative errors, with inherited weight w_k = 2xF_{k+1}/[(2k+1)F_k], on a set of arguments from 0 to 40. For a start from zero at order N, it asserts that the result G_n is a truncated positive series and that the remainder is F_N times the product of 2x/(2k+1) from k = n to N−1. Further assertions cover the bounds on the relative deficit ρ_n = (F_n−G_n)/F_n, its incomplete-gamma form, the sensitivity to x and the accumulated rounding error. At x = 12 and N = 20 the deficit is about 1.6% at order 0 and 1.8% at order 8. A deficit of at most 10⁻¹⁴ at order 8 needs N = 47, which the computable bracket also finds, while the a priori bound gives 49. The output also shows a seed error whose absolute size grows by about 9.7 × 10⁴ over ten downward steps while its relative size shrinks to 0.71 of its initial value.

## Numerical verification

```python
"""
Result under test, for the Boys function F_n(x) = int_0^1 t^(2n) exp(-x t^2) dt:
the downward recursion F_k = (2x F_{k+1} + exp(-x))/(2k+1) forms a weighted
mean of relative errors, so it never amplifies them. Started from zero at order
N it gives a truncated positive series G_n, with F_n - G_n = T F_N and
T = prod_{k=n}^{N-1} 2x/(2k+1).
w_k = 2x F_{k+1}/((2k+1) F_k) is the weight of the inherited error.
rho_n = (F_n - G_n)/F_n is the relative deficit. All quantities are dimensionless.
Reference values of F_n come from high-precision quadrature of the definition.
"""
import math
import random
from functools import lru_cache
import mpmath as mp
from scipy.special import gammainc

mp.mp.dps = 40
SMALL = mp.mpf(10) ** (-15)


@lru_cache(maxsize=None)
def boys(n, x):
    return mp.quad(lambda t: t ** (2 * n) * mp.exp(-x * t * t), [0, 0.5, 1])


def downward(seed, top, x, exponentials):
    values = [seed] * (top + 1)
    for k in range(top - 1, -1, -1):
        values[k] = (2 * x * values[k + 1] + exponentials[k]) / (2 * k + 1)
    return values


def weight(k, x):
    return 2 * x * boys(k + 1, x) / ((2 * k + 1) * boys(k, x))


def product(factors):
    result = mp.mpf(1)
    for factor in factors:
        result *= factor
    return result


def transfer(n, top, x):
    return product(2 * x / mp.mpf(2 * k + 1) for k in range(n, top))


def series(n, top, x):
    total = mp.mpf(0)
    for i in range(top - n):
        denominator = product(2 * n + 2 * j + 1 for j in range(i + 1))
        total += (2 * x) ** i / denominator
    return mp.exp(-x) * total


def deficit_bracket(n, top, x):
    """Lower and upper bounds on rho_n; needs 2x < 2*top + 3."""
    partial = series(n, top, x)
    omitted = transfer(n, top, x) * mp.exp(-x) / (2 * top + 1)
    upper = omitted / (1 - 2 * x / mp.mpf(2 * top + 3))
    return omitted / (partial + omitted), upper / (partial + upper)


def prior_bound(n, top, x):
    return product(min(mp.mpf(1), 2 * x / mp.mpf(2 * k + 3))
                   for k in range(n, top))


def close(a, b, tolerance=SMALL):
    return abs(a - b) <= tolerance * max(abs(a), abs(b))


# Recursion, error propagation, series, remainder and bounds.
random.seed(7)
top = 12
delta = mp.mpf("0.001")
for x in [mp.mpf(s) for s in ("0", "0.5", "3", "12", "40")]:
    exact = [boys(n, x) for n in range(top + 1)]
    expo = mp.exp(-x)
    for k in range(top):
        assert close(exact[k], (2 * x * exact[k + 1] + expo) / (2 * k + 1))
        w = weight(k, x)
        assert 0 <= w < 1
        assert w <= 2 * x / mp.mpf(2 * k + 3) + SMALL
        if k + 2 <= top:
            assert exact[k + 1] ** 2 <= exact[k] * exact[k + 2]

    shifted = downward(exact[top] * (1 + delta), top, x, [expo] * top)
    errors = [shifted[k] / exact[k] - 1 for k in range(top + 1)]
    for n in range(top):
        expected = delta * product(weight(k, x) for k in range(n, top))
        assert abs(errors[n] - expected) < SMALL
        assert abs(errors[n]) <= abs(errors[n + 1]) + SMALL

    noisy = [expo * (1 + delta * random.choice((-1, 1))) for _ in range(top)]
    mixed = downward(exact[top] * (1 - delta), top, x, noisy)
    assert all(abs(mixed[k] / exact[k] - 1) <= delta + SMALL
               for k in range(top + 1))

    started = downward(mp.mpf(0), top, x, [expo] * top)
    previous = mp.mpf(0)
    for n in range(top):
        assert close(started[n], series(n, top, x))
        if x == 0:
            assert close(started[n], exact[n])
            continue
        remainder = exact[n] - started[n]
        rho = remainder / exact[n]
        assert close(remainder, transfer(n, top, x) * exact[top])
        gamma_ratio = (gammainc(top + 0.5, float(x))
                       / gammainc(n + 0.5, float(x)))
        assert close(rho, mp.mpf(gamma_ratio), mp.mpf("1e-10"))
        assert rho > previous
        previous = rho
        assert rho <= prior_bound(n, top, x)
        if 2 * x < 2 * top + 3:
            low, high = deficit_bracket(n, top, x)
            assert low <= rho <= high

# Sensitivity to an error in the argument, by finite differences.
step = mp.mpf("1e-6")
for x in (mp.mpf("0.5"), mp.mpf(12)):
    for n in (0, 4, 8):
        slope = -(mp.log(boys(n, x * (1 + step)))
                  - mp.log(boys(n, x * (1 - step)))) / (2 * step)
        assert close(slope, (n + mp.mpf("0.5")) * weight(n, x),
                     mp.mpf("1e-8"))
        assert slope < n + 0.5

# Rounding in double precision, against the same chain in high precision.
unit = 2.0 ** -53
for argument in (0.5, 12.0, 40.0):
    length = 120
    x = mp.mpf(argument)
    precise = downward(mp.mpf(0), length, x, [mp.exp(-x)] * length)
    rounded = downward(0.0, length, argument,
                       [math.exp(-argument)] * length)
    accumulated = mp.mpf(0)
    for k in range(length - 1, -1, -1):
        chain_weight = 2 * x * precise[k + 1] / ((2 * k + 1) * precise[k])
        accumulated = 1 + chain_weight * accumulated
        error = abs(mp.mpf(rounded[k]) / precise[k] - 1)
        # Two units allow for the library exponential; 1.01 for second order.
        assert error <= 1.01 * unit * (3 * accumulated + 2)
    if argument == 12.0:
        accumulated_example = accumulated

# Worked example.
x = mp.mpf(12)
highest = 8
start = 20
print(f"argument x = {float(x):.1f} (dimensionless)")
print(f"highest wanted order = {highest}")
print(f"exp(-x) = {float(mp.exp(-x)):.8e} (dimensionless)")
print(f"zero start at order N = {start}")
print("columns: n, F_n, G_n (dimensionless)")
example = downward(mp.mpf(0), start, x, [mp.exp(-x)] * start)
for n in range(highest + 1):
    print(f"{n} {float(boys(n, x)):.10e} {float(example[n]):.10e}")
print("columns: n, w_n, lower bound, rho_n, upper bound (dimensionless)")
for n in range(highest + 1):
    rho = 1 - example[n] / boys(n, x)
    low, high = deficit_bracket(n, start, x)
    assert low <= rho <= high
    print(f"{n} {float(weight(n, x)):.6f} {float(low):.4e} "
          f"{float(rho):.4e} {float(high):.4e}")

target = mp.mpf("1e-14")
n_prior = highest + 1
while prior_bound(highest, n_prior, x) > target:
    n_prior += 1
n_bracket = highest + 1
while (2 * x >= 2 * n_bracket + 3
       or deficit_bracket(highest, n_bracket, x)[1] > target):
    n_bracket += 1
n_true = highest + 1
while (transfer(highest, n_true, x) * boys(n_true, x)
       / boys(highest, x) > target):
    n_true += 1
assert n_true <= n_bracket and n_true <= n_prior
print(f"target relative deficit = {float(target):.1e} (dimensionless)")
print(f"starting order from a priori bound = {n_prior}")
print(f"starting order from bracket = {n_bracket}")
print(f"smallest sufficient starting order = {n_true}")
print(f"upper bound on rho_{highest} at bracket order = "
      f"{float(deficit_bracket(highest, n_bracket, x)[1]):.3e}")

double_run = downward(0.0, n_bracket, 12.0, [math.exp(-12.0)] * n_bracket)
worst = max(abs(mp.mpf(double_run[n]) / boys(n, x) - 1)
            for n in range(highest + 1))
assert worst <= target + 1.01 * unit * (3 * n_bracket + 2)
print(f"unit roundoff u = {unit:.4e} (dimensionless)")
print(f"worst total relative error, double precision = {float(worst):.3e}")
print(f"rounding sum S_0 for start at order 120 = "
      f"{float(accumulated_example):.3f} (dimensionless)")

# Seed error followed through ten downward steps.
seed_order = 10
seed = boys(seed_order, x)
perturbed = downward(seed * (1 + delta), seed_order, x,
                     [mp.exp(-x)] * seed_order)
absolute_factor = (perturbed[0] - boys(0, x)) / (seed * delta)
relative_factor = (perturbed[0] / boys(0, x) - 1) / delta
assert close(absolute_factor, transfer(0, seed_order, x))
assert absolute_factor > 1 > relative_factor
print(f"seed order for error comparison = {seed_order}")
print(f"seed relative error = {float(delta):.1e} (dimensionless)")
print(f"absolute error factor, order 10 to 0 = {float(absolute_factor):.4e}")
print(f"relative error factor, order 10 to 0 = {float(relative_factor):.6f}")

# Opposite direction: a small seed error in F_0 carried upward.
tiny = mp.mpf("1e-16")
for x in (mp.mpf("0.5"), mp.mpf(12)):
    value = boys(0, x) * (1 + tiny)
    for k in range(highest):
        value = ((2 * k + 1) * value - mp.exp(-x)) / (2 * x)
    growth = (value / boys(highest, x) - 1) / tiny
    inverse = 1 / product(weight(k, x) for k in range(highest))
    assert close(growth, inverse, mp.mpf("1e-10"))
    assert growth > 1
    print(f"upward relative error factor, order 0 to 8, x = {float(x):.1f}: "
          f"{float(growth):.4e}")

print("PASS")
```

Running it gives:

```
argument x = 12.0 (dimensionless)
highest wanted order = 8
exp(-x) = 6.14421235e-06 (dimensionless)
zero start at order N = 20
columns: n, F_n, G_n (dimensionless)
0 2.5583143053e-01 2.5179124201e-01
1 1.0659386930e-02 1.0491045742e-02
2 1.3321673574e-03 1.3111247088e-03
3 2.7727885727e-04 2.7289497216e-04
4 8.0616991190e-05 7.9338358032e-05
5 2.9975362848e-05 2.9495875414e-05
6 1.3482699124e-05 1.3262934050e-05
7 7.0471198442e-06 6.9280804290e-06
8 4.1484410545e-06 4.0740414201e-06
columns: n, w_n, lower bound, rho_n, upper bound (dimensionless)
0 0.999976 7.4252e-03 1.5792e-02 1.6648e-02
1 0.999808 7.4254e-03 1.5793e-02 1.6649e-02
2 0.999078 7.4268e-03 1.5796e-02 1.6652e-02
3 0.996834 7.4338e-03 1.5810e-02 1.6667e-02
4 0.991532 7.4576e-03 1.5861e-02 1.6720e-02
5 0.981366 7.5218e-03 1.5996e-02 1.6863e-02
6 0.964945 7.6659e-03 1.6300e-02 1.7183e-02
7 0.941875 7.9469e-03 1.6892e-02 1.7806e-02
8 0.912877 8.4421e-03 1.7934e-02 1.8904e-02
target relative deficit = 1.0e-14 (dimensionless)
starting order from a priori bound = 49
starting order from bracket = 47
smallest sufficient starting order = 47
upper bound on rho_8 at bracket order = 9.465e-15
unit roundoff u = 1.1102e-16 (dimensionless)
worst total relative error, double precision = 9.530e-15
rounding sum S_0 for start at order 120 = 12.500 (dimensionless)
seed order for error comparison = 10
seed relative error = 1.0e-03 (dimensionless)
absolute error factor, order 10 to 0 = 9.6839e+04
relative error factor, order 10 to 0 = 0.706942
upward relative error factor, order 0 to 8, x = 0.5: 4.6066e+07
upward relative error factor, order 0 to 8, x = 12.0: 1.1356e+00
PASS
```
